# Field-driven hopping of a doubly charged oxygen vacancy: test program

```python
"""Drift of a doubly charged vacancy hopping on a line in an electric field.

Result under test: v = 2 a G0 sinh(u), u = e a E / kT, G0 = nu exp(-U/kT)
  a  distance between neighbouring sites     U   barrier at zero field
  nu attempt frequency in each direction     E   uniform macroscopic field
  vacancy charge +2e; saddle midway between sites.
Also tested: off-centre saddle, curvature of the barrier, disorder.
Working units: nm, eV, V/nm, s, K.  1 MV/cm = 0.1 V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm, solve_banded

K_B = const.k / const.e                      # eV/K
PLANCK = const.h / const.e                   # eV s
EPS0 = const.epsilon_0 / const.e * 1e-9      # e/(V nm)

hop = 0.3            # nm
barrier = 1.0        # eV
attempt = 1e13       # 1/s
field = 0.2          # V/nm
thickness = 5.0      # nm
temps = (300.0, 600.0)
sigma = 0.05         # eV, spread of site energies
eps_r = 20.0         # rough relative permittivity
excess_pol = 0.01    # nm^3, assumed excess polarizability volume at saddle
breakdown = 0.5      # V/nm, rough


def reduced_field(E, T):
    return hop * E / (K_B * T)


def rate0(T):
    return attempt * np.exp(-barrier / (K_B * T))


def drift(E, T):
    return 2 * hop * rate0(T) * np.sinh(reduced_field(E, T))


def activation(E, T):
    return barrier - hop * E / np.tanh(reduced_field(E, T))


def curvature_factor(E, T):
    """Even correction to the sinh law for a cosine potential."""
    f = 2 * hop * E / (np.pi * barrier)
    root = np.sqrt(1 - f * f)
    rise = barrier * (root + f * np.arcsin(f) - 1)
    return root * np.exp(-rise / (K_B * T))


def disorder_denominator(u, s):
    w = np.exp(-2 * u)
    return (1 - w) * np.exp(s * s / 4) + w * np.exp(3 * s * s / 4)


# --- charge carried by one vacancy hop, from an explicit sum of charges
sites = np.arange(10)
anions_before = np.delete(sites, 4)          # vacancy at site 4
anions_after = np.delete(sites, 5)           # vacancy at site 5
dipole_change = -2 * anions_after.sum() + 2 * anions_before.sum()
assert dipole_change == 2                    # +2e times one hop length

# --- mean and variance of position from the time-dependent master equation
size, start, time = 161, 60, 3.0
for u in (0.3, 1.2):
    gen = np.zeros((size, size))
    for i in range(size - 1):
        gen[i + 1, i] += np.exp(u)
        gen[i, i] -= np.exp(u)
        gen[i, i + 1] += np.exp(-u)
        gen[i + 1, i + 1] -= np.exp(-u)
    prob = expm(gen * time)[:, start]
    pos = np.arange(size) - start
    mean = prob @ pos
    var = prob @ pos**2 - mean**2
    assert abs(mean / (2 * np.sinh(u) * time) - 1) < 1e-7
    assert abs(var / (2 * np.cosh(u) * time) - 1) < 1e-7

# --- apparent activation energy by finite differences in 1/kT
for T in temps:
    b, db = 1 / (K_B * T), 1e-3
    up = np.log(drift(field, 1 / (K_B * (b + db))))
    down = np.log(drift(field, 1 / (K_B * (b - db))))
    assert abs(-(up - down) / (2 * db) - activation(field, T)) < 1e-6


# --- continuous diffusion in a tilted periodic potential
def tilted_velocity(w0, tilt, n=600):
    """Steady velocity in units D0/a; w0 = potential/kT, period 1."""
    x = np.arange(n) / n
    s = np.arange(n + 1) / n
    weight = np.ones(n + 1)
    weight[[0, -1]] = 0.5
    expo = w0(x[:, None] + s) - w0(x)[:, None] - tilt * s
    return -np.expm1(-tilt) / ((np.exp(expo) * weight).sum() / n**2)


T = 300.0
height = barrier / (K_B * T)


def cosine(x):
    return -0.5 * height * np.cos(2 * np.pi * x)


low_tilt = 0.002
low = tilted_velocity(cosine, low_tilt) / np.sinh(low_tilt / 2)
kramers = 2 * np.pi * height * np.exp(-height)
# overdamped rate theory has a relative error of about kT/(2U)
assert abs(low / kramers - 1) < 0.02
for E in (0.2, 0.5, 0.8):
    u = reduced_field(E, T)
    measured = tilted_velocity(cosine, 2 * u) / np.sinh(u) / low
    assert abs(measured / curvature_factor(E, T) - 1) < 0.002
    if E == field:
        curvature_measured = measured


# --- saddle off centre: reversal of the field changes the speed
def skewed(x):
    t = 2 * np.pi * x
    return -0.5 * height * (np.cos(t) + 0.2 * np.sin(2 * t))


fine = np.arange(200000) / 200000
alpha = (fine[np.argmax(skewed(fine))] - fine[np.argmin(skewed(fine))]) % 1
u_skew = 1.0
forward = tilted_velocity(skewed, 2 * u_skew)
backward = -tilted_velocity(skewed, -2 * u_skew)
log_ratio = np.log(forward / backward)
log_ratio_rule = 2 * (2 * alpha - 1) * u_skew
# the rule omits the small field dependence of the well curvatures
assert abs(log_ratio / log_ratio_rule - 1) < 0.08


# --- disordered rings: steady state of the master equation
def ring_velocity(site, saddle, u):
    """Velocity in units a*G0; energies in kT, saddle i joins i and i+1."""
    right = np.exp(u - saddle + site)
    left = np.exp(-u - np.roll(saddle, 1) + site)
    m = len(site) - 1
    band = np.zeros((3, m))
    band[0, 1:] = -left[2:]
    band[1] = right[1:] + left[1:]
    band[2, :-1] = -right[1:-1]
    source = np.zeros(m)
    source[0] += right[0]
    source[-1] += left[0]
    p = np.concatenate(([1.0], solve_banded((1, 1), band, source)))
    return p @ (right - left) / p.sum()


rng = np.random.default_rng(7)
random_saddle = rng.normal(0, 1.5, 2000)
for u in (0.4, 2.0):
    expected = 2 * np.sinh(u) / np.mean(np.exp(random_saddle))
    got = ring_velocity(np.zeros(2000), random_saddle, u)
    assert abs(got / expected - 1) < 1e-8

ring_ratio = []
for T in temps:
    s, u = sigma / (K_B * T), reduced_field(field, T)
    site = rng.normal(0, s, 200000)
    saddle = 0.5 * (site + np.roll(site, -1))
    got = ring_velocity(site, saddle, u)
    expected = 2 * np.sinh(u) / disorder_denominator(u, s)
    ring_ratio.append(got / expected)
    assert abs(got / expected - 1) < 0.03    # finite random sample


# --- tunnelling through a parabolic barrier top, thermal average
def tunnel_factor(T):
    x = PLANCK * attempt / (K_B * T)
    k = 2 * np.pi / x
    value = quad(lambda y: np.exp(-y) / (1 + np.exp(-k * y)),
                 -30, 40, points=[0], limit=200)[0]
    assert abs(value / (0.5 * x / np.sin(0.5 * x)) - 1) < 1e-6
    return value


# --- printed example
def row(label, function, fmt=".4g"):
    print(label + ": " + " | ".join(format(function(T), fmt) for T in temps))


print("INPUTS (round, rough values)")
print(f"hop length {hop} nm, barrier {barrier} eV, attempt {attempt:.0e} 1/s")
print(f"field {field*10:.1f} MV/cm, thickness {thickness} nm")
print(f"voltage across layer {field*thickness:.2f} V")
print(f"dipole change per hop {dipole_change} e x hop length")
print(f"barrier shift e a E {hop*field:.4f} eV")
print("RESULTS at 300 K | 600 K")
row("kT [eV]", lambda T: K_B * T, ".5f")
row("u = eaE/kT", lambda T: reduced_field(field, T))
row("field where u=1 [MV/cm]", lambda T: 10 * K_B * T / hop)
row("zero-field hop rate G0 [1/s]", rate0)
row("forward hop rate [1/s]",
    lambda T: rate0(T) * np.exp(reduced_field(field, T)))
row("backward hop rate [1/s]",
    lambda T: rate0(T) * np.exp(-reduced_field(field, T)))
row("sinh u", lambda T: np.sinh(reduced_field(field, T)))
row("drift velocity [nm/s]", lambda T: drift(field, T))
row("transit time [s]", lambda T: thickness / drift(field, T))
row("spread after transit [nm]", lambda T: np.sqrt(
    hop * thickness / np.tanh(reduced_field(field, T))))
row("diffusion coefficient [cm2/s]", lambda T: hop**2 * rate0(T) * 1e-14)
row("low-field mobility [cm2/Vs]",
    lambda T: 2 * hop**2 * rate0(T) / (K_B * T) * 1e-14)
row("zero-field time L^2/2D [s]",
    lambda T: thickness**2 / (2 * hop**2 * rate0(T)))
row("apparent activation energy [eV]", lambda T: activation(field, T))
print("FIELD TABLE at 300 K: E [MV/cm], u, sinh(u)/u, v [nm/s]")
for E in (0.01, 0.05, 0.1, 0.2, 0.4):
    u = reduced_field(E, 300.0)
    print(f"{10*E:.1f}, {u:.4f}, {np.sinh(u)/u:.4f}, {drift(E, 300.0):.3e}")
print("CHECKS")
print(f"curvature factor 300 K, from diffusion: {curvature_measured:.4f}")
print(f"skewed potential: saddle fraction alpha {alpha:.4f}, u {u_skew}")
print(f"ln speed ratio: computed {log_ratio:.4f}, rule {log_ratio_rule:.4f}")
print("disordered ring / formula: "
      + " | ".join(f"{r:.4f}" for r in ring_ratio))
print("NEGLECTED EFFECTS at 300 K | 600 K (factors on v)")
row("barrier curvature", lambda T: curvature_factor(field, T))
row("tunnelling", tunnel_factor)
print(f"site-energy spread assumed {sigma} eV")
row("site disorder, saddles at mean of adjacent sites, v / ordered v", lambda T: 1 / disorder_denominator(
    reduced_field(field, T), sigma / (K_B * T)))
row("saddles at mean of adjacent sites, v / sinh law fitted at low field",
    lambda T: np.exp(0.75 * (sigma / (K_B * T))**2) / disorder_denominator(
        reduced_field(field, T), sigma / (K_B * T)))
local = field * (eps_r + 2) / 3
pol_energy = 0.5 * 4 * np.pi * EPS0 * excess_pol * local**2
print(f"assumed permittivity {eps_r}, excess polarizability {excess_pol} nm3")
print(f"polarization energy at saddle {1000*pol_energy:.2f} meV")
row("saddle polarization", lambda T: np.exp(pol_energy / (K_B * T)))
density = 0.1 * field * EPS0 * eps_r / (2 * thickness) * 1e21
print(f"uncompensated density for 10% field change {density:.2e} cm^-3")
row("slope d(ln v)/dT [% per K]",
    lambda T: 100 * activation(field, T) / (K_B * T * T), ".2f")
print(f"v(600 K)/v(300 K) {drift(field, 600.0)/drift(field, 300.0):.3e}")
print(f"field / rough breakdown field of {10*breakdown:.0f} MV/cm: "
      f"{field/breakdown:.2f}")
print("tests ok")
```

Printed output:

```
INPUTS (round, rough values)
hop length 0.3 nm, barrier 1.0 eV, attempt 1e+13 1/s
field 2.0 MV/cm, thickness 5.0 nm
voltage across layer 1.00 V
dipole change per hop 2 e x hop length
barrier shift e a E 0.0600 eV
RESULTS at 300 K | 600 K
kT [eV]: 0.02585 | 0.05170
u = eaE/kT: 2.321 | 1.16
field where u=1 [MV/cm]: 0.8617 | 1.723
zero-field hop rate G0 [1/s]: 0.0001588 | 3.984e+04
forward hop rate [1/s]: 0.001617 | 1.272e+05
backward hop rate [1/s]: 1.559e-05 | 1.249e+04
sinh u: 5.043 | 1.439
drift velocity [nm/s]: 0.0004804 | 3.44e+04
transit time [s]: 1.041e+04 | 0.0001453
spread after transit [nm]: 1.237 | 1.352
diffusion coefficient [cm2/s]: 1.429e-19 | 3.586e-11
low-field mobility [cm2/Vs]: 1.105e-17 | 1.387e-09
zero-field time L^2/2D [s]: 8.748e+05 | 0.003486
apparent activation energy [eV]: 0.9388 | 0.9269
FIELD TABLE at 300 K: E [MV/cm], u, sinh(u)/u, v [nm/s]
0.1, 0.1160, 1.0022, 1.108e-05
0.5, 0.5802, 1.0571, 5.842e-05
1.0, 1.1605, 1.2400, 1.371e-04
2.0, 2.3209, 2.1730, 4.804e-04
4.0, 4.6418, 11.1726, 4.940e-03
CHECKS
curvature factor 300 K, from diffusion: 0.9714
skewed potential: saddle fraction alpha 0.3967, u 1.0
ln speed ratio: computed -0.3964, rule -0.4130
disordered ring / formula: 0.9999 | 0.9994
NEGLECTED EFFECTS at 300 K | 600 K (factors on v)
barrier curvature: 0.9715 | 0.9853
tunnelling: 1.115 | 1.027
site-energy spread assumed 0.05 eV
site disorder, saddles at mean of adjacent sites, v / ordered v: 0.3728 | 0.7478
saddles at mean of adjacent sites, v / sinh law fitted at low field: 6.164 | 1.508
assumed permittivity 20.0, excess polarizability 0.01 nm3
polarization energy at saddle 7.47 meV
saddle polarization: 1.335 | 1.155
uncompensated density for 10% field change 2.21e+18 cm^-3
slope d(ln v)/dT [% per K]: 12.11 | 2.99
v(600 K)/v(300 K) 7.161e+07
field / rough breakdown field of 5 MV/cm: 0.40
tests ok
```
